# Power delivered at turn-on through a network matched to steady plasma: verification in Python

```python
"""
Result under test: a lossless network matched to a steady load R + jX, left
unchanged when the load becomes R1 + jX1, delivers the fraction
    F = 4 R R1 / ((R + R1)^2 + (X1 - X)^2)
of the available generator power. For R1 = R/5 and X1 = X this is 5/9.
R, X: steady series resistance and reactance (ohm); R1, X1: turn-on values.
Phasors are rms values with time factor exp(+j w t).
Circuit: generator, shunt capacitor, series capacitor, coil with plasma.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import minimize

freq = 13.56e6
w = 2 * np.pi * freq
R0 = 50.0
P_av = 500.0
R, X = 5.0, 100.0
ratio = 5.0
R1 = R / ratio
Z_steady = R + 1j * X
Z_on = R1 + 1j * X


def fraction_formula(r, x, r1, x1):
    return 4 * r * r1 / ((r + r1) ** 2 + (x1 - x) ** 2)


def design(r, x):
    """Shunt and series capacitances that match r + jx to R0."""
    x_net = np.sqrt(r * (R0 - r))
    c_shunt = x_net / (r ** 2 + x_net ** 2) / w
    c_series = 1 / (w * (x - x_net))
    return c_shunt, c_series


def solve_circuit(caps, z_load, z_source=R0, emf=None):
    """Mesh equations; returns input voltage, input current, load current."""
    if emf is None:
        emf = np.sqrt(4 * R0 * P_av)
    z_sh = 1 / (1j * w * caps[0])
    z_se = 1 / (1j * w * caps[1])
    mesh = np.array([[z_source + z_sh, -z_sh],
                     [-z_sh, z_sh + z_se + z_load]])
    i_in, i_load = np.linalg.solve(mesh, np.array([emf, 0.0]))
    return emf - z_source * i_in, i_in, i_load


def circuit_fraction(caps, z_load, r_useful=None):
    r_useful = np.real(z_load) if r_useful is None else r_useful
    return abs(solve_circuit(caps, z_load)[2]) ** 2 * r_useful / P_av


caps = design(R, X)
F = fraction_formula(R, X, R1, X)

# The actual circuit: steady match, then turn-on.
v_in, i_in, I_steady = solve_circuit(caps, Z_steady)
assert abs(v_in / i_in - R0) < 1e-9 * R0
assert abs(circuit_fraction(caps, Z_steady) - 1) < 1e-10
v_on, i_on, I_on = solve_circuit(caps, Z_on)
F_circuit = circuit_fraction(caps, Z_on)
assert abs(F_circuit - 5 / 9) < 1e-10 and abs(F - 5 / 9) < 1e-12

# Reflection seen at the generator, from the circuit's input impedance.
z_in_on = v_on / i_on
gamma = abs((z_in_on - R0) / (z_in_on + R0))
swr = (1 + gamma) / (1 - gamma)
assert abs(gamma - (ratio - 1) / (ratio + 1)) < 1e-10
assert abs(swr - ratio) < 1e-8
current_ratio = abs(I_on / I_steady)
assert abs(current_ratio - 2 * ratio / (ratio + 1)) < 1e-10

# Output impedance with the generator emf switched off.
z_out = 1 / (1j * w * caps[1]) + 1 / (1 / R0 + 1j * w * caps[0])
assert abs(z_out - np.conj(Z_steady)) < 1e-9 * abs(Z_steady)

# Numerical search: the matched load is the one that takes most power.
best = minimize(lambda p: -circuit_fraction(caps, np.exp(p[0]) + 1j * p[1]),
                [np.log(12.0), 90.0], method="Nelder-Mead",
                options={"xatol": 1e-8, "fatol": 1e-14, "maxiter": 4000})
assert abs(np.exp(best.x[0]) - R) < 1e-3 and abs(best.x[1] - X) < 1e-3

# Random lossless two-ports (anti-Hermitian impedance matrix, in general
# nonreciprocal), with the generator conjugate-matched to the steady input.
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(200):
    a, b = rng.normal(0, 60, 2)
    c = (20 + 60 * rng.random()) * np.exp(2j * np.pi * rng.random())
    zm = 1j * np.array([[a, c], [np.conj(c), b]])
    z_in = zm[0, 0] - zm[0, 1] * zm[1, 0] / (zm[1, 1] + Z_steady)
    z_gen = np.conj(z_in)
    r_new, x_new = 0.5 + 20 * rng.random(), X + rng.normal(0, 8)
    for r_l, x_l in ((R1, X), (r_new, x_new)):
        system = zm + np.diag([z_gen, r_l + 1j * x_l])
        current = np.linalg.solve(system, np.array([1.0, 0.0]))
        got = abs(current[1]) ** 2 * r_l * 4 * z_gen.real
        worst = max(worst, abs(got - fraction_formula(R, X, r_l, x_l)))
assert worst < 1e-8

# Generator of other internal resistance: share of forward power on the line.
v_f, i_f, il_f = solve_circuit(caps, Z_on, z_source=20.0, emf=100.0)
forward = abs(v_f + R0 * i_f) ** 2 / (4 * R0)
F_forward = abs(il_f) ** 2 * R1 / forward
assert abs(F_forward - 5 / 9) < 1e-10

# Parallel resistance five times smaller, parallel reactance unchanged.
Y = 1 / Z_steady
F_parallel = circuit_fraction(caps, 1 / (ratio * Y.real + 1j * Y.imag))
assert abs(F_parallel - 5 / 9) < 1e-10

# Time-domain switch-on of the sine source into the turn-on load.
L = X / w
A = np.array([[-1 / (R0 * caps[0]), 0, -1 / caps[0]],
              [0, 0, 1 / caps[1]],
              [1 / L, -1 / L, -R1 / L]])
tau = 1 / np.min(-np.linalg.eigvals(A).real)
tau_estimate = 2 * L / (R + R1)
assert abs(tau / tau_estimate - 1) < 0.05
full = np.zeros((5, 5))
full[:3, :3] = A
full[0, 3] = np.sqrt(8 * R0 * P_av) / (R0 * caps[0])
full[3, 4], full[4, 3] = w, -w
per_cycle, cycles = 100, 120
step = expm(full / (freq * per_cycle))
state = np.array([0.0, 0.0, 0.0, 0.0, 1.0])
coil_current = np.empty(per_cycle * cycles)
for n in range(coil_current.size):
    state = step @ state
    coil_current[n] = state[2]
cycle_fraction = R1 * np.mean(
    coil_current.reshape(cycles, per_cycle) ** 2, axis=1) / P_av
assert abs(cycle_fraction[-1] - 5 / 9) < 1e-6
outside = np.where(abs(cycle_fraction / F - 1) > 0.05)[0]
t_settle = (outside[-1] + 2) / freq

# Neglected effects, with rough assumed inputs.
Q_coil = 200.0
r_wind = X / Q_coil
caps_w = design(R + r_wind, X)
steady_w = circuit_fraction(caps_w, Z_steady + r_wind, R)
on_w = circuit_fraction(caps_w, Z_on + r_wind, R1)
assert abs(on_w - fraction_formula(R + r_wind, X, R1 + r_wind, X)
           * R1 / (R1 + r_wind)) < 1e-10
dX = 0.02 * X
on_dx = circuit_fraction(caps, Z_on + 1j * dX)
on_both = circuit_fraction(caps_w, Z_on + r_wind + 1j * dX, R1)
dX_half = R + R1
assert abs(circuit_fraction(caps, Z_on + 1j * dX_half) - F / 2) < 1e-10
t_grow = 20e-6
R_later = R1 * np.exp(t_settle / t_grow)
F_later = circuit_fraction(caps, R_later + 1j * X)
C_stray = 10e-12
V_steady = np.sqrt(2) * abs(I_steady * Z_steady)
V_on = np.sqrt(2) * abs(I_on * Z_on)
I_stray = w * C_stray * abs(I_on * Z_on)

print(f"Frequency: {freq/1e6:.2f} MHz")
print(f"Generator resistance: {R0:.0f} ohm")
print(f"Available power: {P_av:.0f} W")
print(f"Steady load: R = {R:.1f} ohm, X = {X:.1f} ohm")
print(f"Turn-on load: R' = {R1:.1f} ohm, X' = {X:.1f} ohm")
print(f"Shunt capacitor: {caps[0]*1e12:.1f} pF")
print(f"Series capacitor: {caps[1]*1e12:.1f} pF")
print(f"Coil inductance: {L*1e6:.3f} uH")
print(f"Network output impedance: {z_out.real:.3f} {z_out.imag:+.3f}j ohm")
print(f"Delivered fraction, formula: {F:.4f}")
print(f"Delivered fraction, circuit equations: {F_circuit:.4f}")
print(f"Delivered fraction, time domain: {cycle_fraction[-1]:.4f}")
print(f"Share of forward power, 20 ohm source: {F_forward:.4f}")
print(f"Delivered fraction, parallel-load case: {F_parallel:.4f}")
print(f"Largest error, random lossless networks: {worst:.1e}")
print(f"Delivered power: {F_circuit*P_av:.1f} W")
print(f"Reflected power: {gamma**2*P_av:.1f} W")
print(f"Reflection magnitude: {gamma:.4f}")
print(f"Standing-wave ratio: {swr:.3f}")
print(f"Coil current, steady: {abs(I_steady):.2f} A rms")
print(f"Coil current, turn-on: {abs(I_on):.2f} A rms")
print(f"Coil current ratio: {current_ratio:.4f}")
print(f"Coil peak voltage, steady: {V_steady/1e3:.3f} kV")
print(f"Coil peak voltage, turn-on: {V_on/1e3:.3f} kV")
print(f"Assumed coil quality factor: {Q_coil:.0f}")
print(f"Winding resistance: {r_wind:.2f} ohm")
print(f"Plasma fraction with winding loss, steady: {steady_w:.4f}")
print(f"Plasma fraction with winding loss, turn-on: {on_w:.4f}")
print(f"Assumed reactance rise: {dX:.1f} ohm")
print(f"Fraction with reactance rise only: {on_dx:.4f}")
print(f"Plasma fraction with both effects: {on_both:.4f}")
print(f"Reactance shift that halves the fraction: {dX_half:.1f} ohm")
print(f"Amplitude ring-up time, circuit modes: {tau*1e6:.3f} us")
print(f"Ring-up estimate 2L/(R+R'): {tau_estimate*1e6:.3f} us")
print(f"Time to stay within 5 % of final power: {t_settle*1e6:.2f} us")
print(f"Assumed resistance e-folding time: {t_grow*1e6:.0f} us")
print(f"Plasma resistance after settling time: {R_later:.3f} ohm")
print(f"Fraction for that resistance: {F_later:.4f}")
print(f"Assumed stray capacitance: {C_stray*1e12:.0f} pF")
print(f"Stray current, upper estimate: {I_stray:.2f} A rms")
print(f"Stray current / coil current: {I_stray/abs(I_on):.4f}")
print("all good")
```

Output:

```
Frequency: 13.56 MHz
Generator resistance: 50 ohm
Available power: 500 W
Steady load: R = 5.0 ohm, X = 100.0 ohm
Turn-on load: R' = 1.0 ohm, X' = 100.0 ohm
Shunt capacitor: 704.2 pF
Series capacitor: 138.1 pF
Coil inductance: 1.174 uH
Network output impedance: 5.000 -100.000j ohm
Delivered fraction, formula: 0.5556
Delivered fraction, circuit equations: 0.5556
Delivered fraction, time domain: 0.5556
Share of forward power, 20 ohm source: 0.5556
Delivered fraction, parallel-load case: 0.5556
Largest error, random lossless networks: 8.8e-15
Delivered power: 277.8 W
Reflected power: 222.2 W
Reflection magnitude: 0.6667
Standing-wave ratio: 5.000
Coil current, steady: 10.00 A rms
Coil current, turn-on: 16.67 A rms
Coil current ratio: 1.6667
Coil peak voltage, steady: 1.416 kV
Coil peak voltage, turn-on: 2.357 kV
Assumed coil quality factor: 200
Winding resistance: 0.50 ohm
Plasma fraction with winding loss, steady: 0.9091
Plasma fraction with winding loss, turn-on: 0.4490
Assumed reactance rise: 2.0 ohm
Fraction with reactance rise only: 0.5000
Plasma fraction with both effects: 0.4151
Reactance shift that halves the fraction: 6.0 ohm
Amplitude ring-up time, circuit modes: 0.386 us
Ring-up estimate 2L/(R+R'): 0.391 us
Time to stay within 5 % of final power: 1.47 us
Assumed resistance e-folding time: 20 us
Plasma resistance after settling time: 1.077 ohm
Fraction for that resistance: 0.5831
Assumed stray capacitance: 10 pF
Stray current, upper estimate: 1.42 A rms
Stray current / coil current: 0.0852
all good
```
